# False misfit from a measured substrate lattice in density-functional films

**Q:** I am calculating a strained SrTiO3 film. The film is coherent, so its in-plane lattice constant equals that of the substrate, which is measured far more accurately than any functional can predict it. I therefore fix the in-plane lattice at the measured substrate value and relax everything else. Surely that puts the right strain into the film?

**A:** It puts the right length into the film. Strain is a length compared with another length. Which length do you compare with?

**Q:** The lattice constant of the unstrained film material.

**A:** As measured, or as your functional gives it? Call the measured bulk lattice constants $a_{\rm film}$ and $a_{\rm sub}$, both at the same temperature. The misfit, positive for tension, is

$$f=\frac{a_{\rm sub}}{a_{\rm film}}-1 .$$

Your functional X relaxes the bulk film material to $a_X=a_{\rm film}(1+\delta)$. The energy and stress in your calculation know nothing of $a_{\rm film}$; their stress-free state is $a_X$. So the calculated film feels

$$\eta_{\rm false}=\frac{a_{\rm sub}}{a_X}-1=\frac{a_{\rm film}(1+f)}{a_{\rm film}(1+\delta)}-1=\frac{f-\delta}{1+\delta}\approx f-\delta .$$

**Q:** My functional misses the bulk lattice constant by only one percent. Why worry about it here?

**A:** Because the misfit itself may be no larger than that. Take $f=0$, a film on a substrate of its own material. It must be cubic and unstressed, yet for $\delta=+1\%$ your protocol compresses it by 0.99%. To impose the real misfit, set

$$a_{\rm par}=a_X(1+f).$$

**Q:** How much stress does the false strain cause, if the film can relax along its normal?

**A:** Let us include polarization at once, since that is what you want to predict. I use a Landau model with linear elasticity for a (001) film, with a free top surface, short-circuited electrodes and no octahedral rotations. Strains are measured from the nonpolar cubic cell. The in-plane strains are equal, $\eta_1=\eta_2=\eta$, the in-plane shear is zero, and the normal strain is $\eta_3$. Write $p=P_1^2+P_2^2$ and $q=P_3^2$. For polarization either in the plane or along the normal, the out-of-plane shears vanish, and the energy density is

$$\begin{aligned}u={}&C_{11}\left(\eta^2+\tfrac12\eta_3^2\right)+C_{12}(\eta^2+2\eta\eta_3)+\alpha(p+q)+u_4\\&-g_{11}(\eta p+\eta_3q)-g_{12}(\eta p+2\eta q+\eta_3p).\end{aligned}$$

Here $u_4=\beta_{11}\sum_iP_i^4+\beta_{12}\sum_{i<j}P_i^2P_j^2$. The terms containing $\eta_3$ are $\tfrac12C_{11}\eta_3^2+L\eta_3$, with $L=2C_{12}\eta-g_{11}q-g_{12}p$. A free surface means $\partial u/\partial\eta_3=0$, so $\eta_3=-L/C_{11}$, and these terms become

$$-\frac{L^2}{2C_{11}}=-\frac{2C_{12}^2\eta^2}{C_{11}}+\frac{2C_{12}\eta}{C_{11}}(g_{11}q+g_{12}p)-\frac{(g_{11}q+g_{12}p)^2}{2C_{11}} .$$

Without polarization the energy is $M\eta^2$, where $M=C_{11}+C_{12}-2C_{12}^2/C_{11}$. Stretching both in-plane axes does work $2\sigma\,d\eta$ per volume, so $2\sigma=2M\eta$ and $\sigma=M\eta$.

I take rough, rounded values in the regime of SrTiO3: $C_{11}=320$ GPa and $C_{12}=100$ GPa. Then $M=320+100-62.5=357.5$ GPa, and your film on its own substrate, held nonpolar, carries $357.5\times(-0.0099)=-3.54$ GPa. Its axial ratio is then $c/a=1.016$ where it should be 1.

**Q:** And the polarization?

**A:** Collect the coefficients of $p$ and $q$ in the relaxed energy:

$$A_{\rm in}=\alpha-\eta\left(g_{11}+g_{12}-\frac{2g_{12}C_{12}}{C_{11}}\right),$$

$$A_{\rm out}=\alpha+2\eta\left(\frac{g_{11}C_{12}}{C_{11}}-g_{12}\right).$$

For the quartic terms, the in-plane part of $u_4$ is $\beta_{11}p^2-(2\beta_{11}-\beta_{12})P_1^2P_2^2$. With $2\beta_{11}>\beta_{12}$, as here, it is lowest for $P_1^2=P_2^2=p/2$, that is, along [110]. Hence

$$B_{\rm in}=\frac{\beta_{11}}2+\frac{\beta_{12}}4-\frac{g_{12}^2}{2C_{11}},\qquad B_{\rm out}=\beta_{11}-\frac{g_{11}^2}{2C_{11}} .$$

Along either direction the energy is $AP^2+BP^4$. For $A<0$ its minimum obeys $2AP+4BP^3=0$, so $P^2=-A/(2B)$.

I choose $\alpha=5\times10^7$, $g_{11}=1.2\times10^{10}$ and $g_{12}=-10^9$ J m/C$^2$, with $\beta_{11}=2.5\times10^9$ and $\beta_{12}=2.0\times10^9$ J m$^5$/C$^4$. In units of $10^6$ J m/C$^2$, this gives $A_{\rm in}=50-11625\,\eta$ and $A_{\rm out}=50+9500\,\eta$. In-plane polarization appears above $50/11625=0.43\%$ tension, and out-of-plane polarization beyond $50/9500=0.53\%$ compression. A one percent lattice error is wider than either margin.

**Q:** Show me what that does to a prediction.

**A:** First suppose that X gives the right response as a function of strain from its own lattice. Then referencing recovers the correct answer by assumption, and what we learn is the damage done by the false protocol. For $f=+1\%$ the correct coefficient is $A_{\rm in}=50-116.25=-66.25$, and

$$P^2=\frac{66.25\times10^6}{2\times1.748\times10^9}=0.0190\ {\rm C^2/m^4},$$

so $P=13.8$ µC/cm$^2$ in the plane. For the four combinations of misfit and lattice error:

| $f$, $\delta$ | false strain | false $P$ (µC/cm$^2$) | referenced $P$ (µC/cm$^2$) |
|---|---:|---:|---:|
| 0, +1% | −0.99% | 9.8, normal | 0 |
| 0, −1% | +1.01% | 13.9, in-plane | 0 |
| +1%, +1% | 0 | 0 | 13.8, in-plane |
| +1%, −1% | +2.02% | 23.0, in-plane | 13.8, in-plane |

These values come from minimizing the energy over the normal strain, the out-of-plane shears and all three polarization components. The formulas were tested against that minimization, shears included, at six strains between −2% and +2%.

The third row is the most deceptive. With $a_{\rm film}=0.3900$ nm, both $a_{\rm sub}$ and $a_X$ are 0.3939 nm. The calculation looks healthy, with no stress and a cubic cell, because it is a calculation of unstrained bulk. The referenced film needs $a_{\rm par}=0.3978$ nm.

**Q:** That is a lattice constant the real film never has. Could I instead calculate the substrate with X too?

**A:** Yes. If the substrate's relative error is $\delta_s$, the imposed strain is $(1+f)(1+\delta_s)/(1+\delta)-1$, so only the difference between the two errors survives. With $f=1\%$, $\delta_s=0.8\%$ and $\delta=1.0\%$ the strain is 0.80%, and $P$ falls from 13.8 to 11.1 µC/cm$^2$. Where the measured misfit is known, $a_X(1+f)$ avoids even that remainder.

**Q:** You assumed that X responds correctly about its own, wrong lattice constant. What if its response is right at the true interatomic distances, and the functional merely pushes the atoms apart?

**A:** That is the serious objection. A small molecule lets us see such a push in real density functionals. For H2 in the cc-pVTZ basis, the reference is coupled cluster with singles and doubles, which for two electrons is full configuration interaction in that basis. It still contains the error of the finite basis and leaves out nuclear motion, so it is not experiment.

At the reference length $r_0=0.07426$ nm, X gives an outward force $F=-E_X'(r_0)$. If X were the reference plus a constant push, its own minimum would satisfy $0=-F+k(r_X-r_0)$ to first order, so $r_X-r_0=F/k$, with $k=577$ N/m the reference stiffness. In the local-density approximation (LDA), $F=1.307$ nN predicts a length error of 0.00227 nm, or 3.05%; the calculated error is 3.15%. For the PBE functional the two figures are 1.09% and 1.10%.

The stiffness supports your objection. Relative to the reference, the LDA stiffness is 1.04 at the same length but 0.90 at its own minimum; for PBE the ratios are 1.01 and 0.96. For this molecule, the functional error does act largely as a nearly constant push. That proves nothing about SrTiO3, where the LDA error even has the opposite sign, but the case must be faced.

**Q:** Then is my protocol right after all, in that case?

**A:** Let us see. Measure strains from the true lattice and give X the reference energy minus $s(2\eta_1+\eta_3)$, where $s$ is a spurious hydrostatic tension. Bulk equilibrium at strain $\delta$ along every axis requires $s=(C_{11}+2C_{12})\delta$, which is 5.2 GPa for $\delta=1\%$. In a nonpolar film, the free surface now gives $C_{11}\eta_3+2C_{12}\eta_1=s$. Therefore

$$\eta_1-\eta_3=\eta_1+\frac{2C_{12}\eta_1-(C_{11}+2C_{12})\delta}{C_{11}}=\left(1+\frac{2C_{12}}{C_{11}}\right)(\eta_1-\delta).$$

Reading the quadratic coefficients from $u$ at these strains,

$$A_{\rm in}=\alpha-(g_{11}+g_{12})\eta_1-g_{12}\eta_3,\qquad A_{\rm out}=\alpha-2g_{12}\eta_1-g_{11}\eta_3,$$

$$A_{\rm out}-A_{\rm in}=(g_{11}-g_{12})(\eta_1-\eta_3).$$

The further relaxation of $\eta_3$ caused by polarization enters at order $P^4$, because the energy of X, spurious term included, is stationary in $\eta_3$. Your protocol sets $\eta_1=f$, so the splitting between the axes is proportional to $f-\delta$. Referencing sets $\eta_1=(1+\delta)(1+f)-1$, so it is proportional to $f(1+\delta)$.

For $f=\delta=1\%$, in units of $10^6$ J m/C$^2$:

| | $A_{\rm in}$ | $A_{\rm out}$ | splitting |
|---|---:|---:|---:|
| true | −66.3 | 145.0 | 211.3 |
| referenced | −167.4 | 45.9 | 213.4 |
| false | −50.0 | −50.0 | 0 |

**Q:** But my $A_{\rm in}$ is closer to the truth than yours!

**A:** It is, and in this model not by accident. Your in-plane lengths are the true ones and only $\eta_3$ is wrong, by $s/C_{11}$. So at any misfit $A_{\rm in}$ is off by $-g_{12}s/C_{11}=+16$, small because $|g_{12}|\ll g_{11}$, while $A_{\rm out}$ is off by $-g_{11}s/C_{11}=-195$. In your film the quadratic terms no longer distinguish in-plane from normal polarization, although the misfit should split them by 211. Referencing restores that splitting to one percent but leaves both coefficients about 100 too low. Since $P^2=-A_{\rm in}/(2B_{\rm in})$ with $B_{\rm in}$ unchanged, its in-plane polarization is $\sqrt{167.4/66.3}=1.6$ times too large. At $f=0$ this common shift is $-(g_{11}+2g_{12})\delta=-100$, and it makes even the unstrained bulk polar. It is a bulk error of X, visible in a bulk calculation, and should be reported as such. For $\delta=-1\%$ the shift is about $+100$ instead: at $f=1\%$ the referenced film has $A_{\rm in}=+35$ and is nonpolar, while your protocol gives $A_{\rm in}=-82.5$ and 15.4 µC/cm$^2$ in the plane, against the true 13.8. In this second model referencing secures the splitting between the axes, not the polar state. Since X may make the bulk polar, take $a_X$ from the nonpolar cubic cell, from which the strains here are measured.

**Q:** Is there any question for which measured lengths are the right choice?

**A:** Yes: how the electrons or the soft mode behave at a prescribed geometry. Then fix $c$ as well. In this second model the spurious term is constant at fixed strains, so with $c$ set to that of the true nonpolar film the quadratic coefficients come out right, at the price of a residual stress. The clamped $c$ also removes the relaxation term from the quartic coefficients, so $B_{\rm out}$ rises from $2.275\times10^9$ to $\beta_{11}=2.5\times10^9$. Fixing the in-plane lengths alone lets the tension act along the normal, where it adds $s/C_{11}=1.6\%$ to $\eta_3$.

**Q:** How far can I carry these numbers to a real film?

**A:** The setting resembles SrTiO3 on a scandate substrate: a lattice constant near 0.39 nm and roughly 1% tension. Lattice errors near +1% for PBE and −1% for LDA are rough typical values for this material. The polarizations are those of a static model, and several omissions matter:

- **Temperature.** For energy $\alpha P^2$ the field is $2\alpha P$, so a Curie–Weiss law gives $\alpha=(T-T_0)/(2\varepsilon_0C)$. With rough values $C=8\times10^4$ K and $T_0=30$ K, $\alpha$ is $191\times10^6$ J m/C$^2$ at 300 K. The in-plane threshold becomes 1.64%, and the model film at 1% is nonpolar. Real films on such a substrate have been found ferroelectric near room temperature, so this threshold is probably too high. At 0 K the same law would give $-21\times10^6$ J m/C$^2$, so the static value of $+50\times10^6$ used above is an illustrative choice, not the low-temperature limit of this law.
- **Zero-point motion.** If it lowers the Curie–Weiss temperature by a rough 40 K, it raises $\alpha$ by $40\ {\rm K}/(2\varepsilon_0C)\approx28\times10^6$ J m/C$^2$, more than half the static value.
- **Thermal expansion.** A constant coefficient of $10^{-5}$ per kelvin would give 0.3% up to 300 K; this is an upper estimate, because the coefficient falls at low temperature. Comparing a room-temperature substrate with a static $a_X$ adds this expansion as false tension, and also the zero-point expansion, which a static lattice lacks and which can be of similar size; taking $f$ from two lattice constants at one temperature leaves the difference in expansion.
- **Electrodes.** In open circuit, with a background permittivity of 5, the depolarizing field adds $1/(2\varepsilon_0\varepsilon_b)\approx11300\times10^6$ J m/C$^2$ to $A_{\rm out}$. The false normal polarization in the first table has $A_{\rm out}=-44\times10^6$, so 0.4% of that term would remove the uniform state.
- **Coherence.** Equate the work $\sigma bh$ done by the misfit stress, $\sigma=2\mu(1+\nu)f/(1-\nu)$, to the edge-dislocation energy $\mu b^2[\ln(h/b)+1]/[4\pi(1-\nu)]$, both per unit length. This gives $h=b[\ln(h/b)+1]/[8\pi(1+\nu)f]$. With $b=0.39$ nm and $\nu=0.24$, $h$ is about 4 nm at 1% misfit. Thicker films can remain coherent if dislocations are slow to form. If the film has relaxed, its measured in-plane lattice constant replaces $a_{\rm sub}$ in $f$.

**Q:** So I should relax the nonpolar cubic bulk with my functional, multiply by $1+f$, and look at the bulk soft mode before I trust the film.

**A:** Yes, if what you want is the correct misfit. Referencing does not repair a bulk soft mode that the lattice error has shifted, and where that shift is comparable to the strain effect, as in the second model, neither protocol alone settles whether the film is polar. Quote both $a_X$ and $f$, so that a reader can tell which strain was imposed. The tabulated values are in the numerical output below.

## Table of computed values

```
MODEL: rough SrTiO3-like parameters, not a DFT result
C11, C12, C44 = 320, 100, 120 GPa
g11, g12, g44 = 12, -1, 2 1e9 J m/C^2
alpha = 50 1e6 J m/C^2
b11, b12 = 2.5, 2.0 1e9 J m^5/C^4
slopes in, out = 11.625, 9.500 1e9 J m/C^2
B_in, B_out = 1.748, 2.275 1e9 J m^5/C^4
biaxial modulus M = 357.5 GPa
polar thresholds: +0.43 % (in), -0.53 % (out)
film lattice = 0.3900 nm; substrate at f=+1% = 0.3939 nm
f=+0% d=+1%: a_X=0.3939 nm, referenced a_par=0.3939 nm
  false protocol: strain -0.99 %, nonpolar stress -3.54 GPa, c/a 1.0162
  P(in,out) uC/cm2: false 0.0,9.8; referenced 0.0,0.0
f=+0% d=-1%: a_X=0.3861 nm, referenced a_par=0.3861 nm
  false protocol: strain +1.01 %, nonpolar stress +3.61 GPa, c/a 0.9838
  P(in,out) uC/cm2: false 13.9,0.0; referenced 0.0,0.0
f=+1% d=+1%: a_X=0.3939 nm, referenced a_par=0.3978 nm
  false protocol: strain +0.00 %, nonpolar stress +0.00 GPa, c/a 1.0000
  P(in,out) uC/cm2: false 0.0,0.0; referenced 13.8,0.0
f=+1% d=-1%: a_X=0.3861 nm, referenced a_par=0.3900 nm
  false protocol: strain +2.02 %, nonpolar stress +7.22 GPa, c/a 0.9678
  P(in,out) uC/cm2: false 23.0,0.0; referenced 13.8,0.0
both lattices from X (errors 0.8 %, 1.0 %), f=+1%: strain +0.80 %, P in-plane 11.1 uC/cm2
SPURIOUS TENSION giving d=+1%: 5.20 GPa
quadratic coefficients A_in, A_out, A_out-A_in in 1e6 J m/C^2:
  f=+0% reference : +50.0, +50.0, +0.0
  f=+0% referenced: -50.0, -50.0, -0.0
  f=+0% false     : +66.3, -145.0, -211.3
  f=+1% reference : -66.3, +145.0, +211.3
  f=+1% referenced: -167.4, +45.9, +213.4
  f=+1% false     : -50.0, -50.0, -0.0
H2, cc-pVTZ; reference CCSD = full CI in this basis
  CCSD length 0.07426 nm, stiffness 577 N/m
  LDA: length 0.07660 nm, error +3.15 %, predicted from force +3.05 %
    outward force at CCSD length 1.307 nN; stiffness/CCSD: same length 1.042, own minimum 0.900
  PBE: length 0.07508 nm, error +1.10 %, predicted from force +1.09 %
    outward force at CCSD length 0.466 nN; stiffness/CCSD: same length 1.010, own minimum 0.958
NEGLECTED EFFECTS (rough estimates)
  inputs: Curie constant 80000 K, T0 30 K, zero-point 40 K, expansion 1e-05 /K, eps_b 5
  thermal expansion over 300 K: 0.30 %
  zero-point rise of alpha: 28 1e6 J m/C^2
  alpha at 300 K: 191 1e6 J m/C^2; in-plane threshold +1.64 %
  open-circuit depolarizing term: 11294 1e6 J m/C^2
  dislocation critical thickness at 1 %: 4.2 nm (nu=0.24)
```
